# Photon emission and absorption rates of an atom in a periodic box: a numerical check

```python
"""Photons in a periodic box: emission ~ n+1, absorption ~ n, volume cancels.
Tests: (1) field energy, momentum, div A, wave equation on a real-space grid;
(2) ladder elements from a grid-diagonalized oscillator; (3) p = i m w r;
(4) exact atom + one mode dynamics against first order; (5) delta kernel;
(6) angular integral; (7) mode counting; (8) explicit mode sums in several
boxes against the closed rates; (9) thermal balance.  SI units."""
import numpy as np
from scipy.constants import hbar, c, epsilon_0 as eps0, e, k as kB, pi, physical_constants

a0 = physical_constants["Bohr radius"][0]
rng = np.random.default_rng(1)

def lattice(mmax):
    r = np.arange(-mmax, mmax + 1)
    m = np.stack(np.meshgrid(r, r, r, indexing="ij"), -1).reshape(-1, 3)
    return m[np.any(m != 0, axis=1)].astype(float)

def polarizations(kvec):
    kh = kvec / np.linalg.norm(kvec, axis=1)[:, None]
    ref = np.where(np.abs(kh[:, 2:3]) < 0.9, [[0., 0., 1.]], [[1., 0., 0.]])
    e1 = np.cross(ref, kh)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    return kh, e1, np.cross(kh, e1)

# (1) classical field with random amplitudes; B by FFT, E by time differences
L, N = 1e-6, 8
V = L**3
kv = 2 * pi / L * lattice(2)
w = c * np.linalg.norm(kv, axis=1)
kh, e1, e2 = polarizations(kv)
proj = e1[:, :, None] * e1[:, None, :] + e2[:, :, None] * e2[:, None, :]
assert np.allclose(proj, np.eye(3) - kh[:, :, None] * kh[:, None, :], atol=1e-13)
al = rng.normal(size=(len(w), 2)) + 1j * rng.normal(size=(len(w), 2))
x = np.arange(N) * L / N
pos = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
phase = np.exp(1j * pos @ kv.T)
amp = np.sqrt(hbar / (2 * eps0 * w * V))[:, None] * (al[:, :1] * e1 + al[:, 1:] * e2)
A_of = lambda t: 2 * (phase @ (amp * np.exp(-1j * w * t)[:, None])).real.reshape(N, N, N, 3)
q1 = 2 * pi * np.fft.fftfreq(N, L / N)
Q = np.stack(np.meshgrid(q1, q1, q1, indexing="ij"), -1)
fft = lambda F: np.fft.fftn(F, axes=(0, 1, 2))
curl = lambda F: np.fft.ifftn(1j * np.cross(Q, fft(F)), axes=(0, 1, 2)).real
occ = (abs(al)**2).sum(1)
U_modes, P_modes = (hbar * w * occ).sum(), (hbar * kv * occ[:, None]).sum(0)
dt = 1e-3 / w.max()
for t in (0.0, 1.3e-15):
    A0 = A_of(t)
    E = -(8 * (A_of(t + dt) - A_of(t - dt)) - (A_of(t + 2 * dt) - A_of(t - 2 * dt))) / (12 * dt)
    B = curl(A0)
    U = 0.5 * eps0 * V * ((E**2).sum(-1) + c**2 * (B**2).sum(-1)).mean()
    P = eps0 * V * np.cross(E, B).mean(axis=(0, 1, 2))
    assert abs(U / U_modes - 1) < 1e-8
    assert np.abs(P - P_modes).max() < 1e-8 * U_modes / c
    assert abs((Q * fft(A0)).sum(-1)).max() < 1e-10 * abs(Q).max() * abs(fft(A0)).max()
    Add = (A_of(t + dt) - 2 * A0 + A_of(t - dt)) / dt**2
    assert abs(Add + c**2 * curl(B)).max() < 1e-5 * abs(Add).max()
print(f"field energy: grid {U/e:.6f} eV, mode sum {U_modes/e:.6f} eV (124 k, L = 1 um)")

# (2) oscillator on a sinc grid (hbar = m = omega = 1)
h = 0.15
xg = h * np.arange(-80, 81)
ij = np.subtract.outer(np.arange(161), np.arange(161))
safe = np.where(ij == 0, 1, ij).astype(float)
sgn = (-1.0)**np.abs(ij)
T = np.where(ij == 0, pi**2 / 6, sgn / safe**2) / h**2
D = np.where(ij == 0, 0.0, sgn / safe) / h
En, C = np.linalg.eigh(T + np.diag(xg**2 / 2))
nb = 14
C, En = C[:, :nb], En[:nb]
adag = C.T @ (np.diag(xg) - D) @ C / np.sqrt(2)
ann = C.T @ (np.diag(xg) + D) @ C / np.sqrt(2)
assert np.allclose(En, np.arange(nb) + 0.5, atol=1e-9)
assert np.allclose(adag**2, np.diag(np.arange(1., nb), -1), atol=1e-9)
assert np.allclose(ann**2, np.diag(np.arange(1., nb), 1), atol=1e-9)
print("|<n+1|a+|n>|^2, n=0..4:", " ".join(f"{adag[n+1, n]**2:.8f}" for n in range(5)))

# (3) velocity and length forms in the well x^2/2 + 0.1 x^4
Ea, Ca = np.linalg.eigh(T + np.diag(xg**2 / 2 + 0.1 * xg**4))
p_el = -Ca[:, 0] @ D @ Ca[:, 1]                        # p_01 / i
wx_el = (Ea[0] - Ea[1]) * (Ca[:, 0] @ (xg * Ca[:, 1]))
assert abs(p_el - wx_el) < 1e-9
print(f"anharmonic well: |p_01| = {abs(p_el):.8f}, |w x_01| = {abs(wx_el):.8f} (hbar=m=1)")

# (4) atom + one mode, counter-rotating terms kept; basis (g,n) then (e,n)
g, wat, t = 1e-4, 1.05, 20.0
H = (np.kron(np.diag([0, wat]), np.eye(nb)) + np.kron(np.eye(2), np.diag(En))
     + g * np.kron([[0, 1], [1, 0]], np.sqrt(2) * C.T @ np.diag(xg) @ C))
ev, S = np.linalg.eigh(H)
prob = abs(S @ np.diag(np.exp(-1j * ev * t)) @ S.T)**2
unit = g**2 * 4 * np.sin((1 - wat) * t / 2)**2 / (1 - wat)**2
em = np.array([prob[n + 1, nb + n] for n in range(6)]) / unit
ab = np.array([prob[nb + n - 1, n] for n in range(1, 6)]) / unit
assert np.allclose(em, np.arange(1, 7), rtol=1e-4)     # next order ~ n g^2 t^2
assert np.allclose(ab, np.arange(1, 6), rtol=1e-4)
print(f"one mode: w = 1, w0 = {wat}, g = {g}, t = {t}, g^2*kernel = {unit:.6e}")
print("  emission/unit,   n=0..5:", " ".join(f"{v:.4f}" for v in em))
print("  absorption/unit, n=1..5:", " ".join(f"{v:.4f}" for v in ab))

# (5) kernel/(2 pi t) on the test function exp(-D^2): 1 - 2/(sqrt(pi) t) at large t
Dl = np.linspace(-8, 8, 200001)
for t in (100., 1000.):
    val = (np.exp(-Dl**2) * t**2 * np.sinc(Dl * t / (2 * pi))**2).sum() * (Dl[1] - Dl[0]) / (2 * pi * t)
    assert abs(val - (1 - 2 / (np.sqrt(pi) * t))) < 1e-8
    print(f"delta kernel on exp(-D^2), t = {t:.0f}: {val:.6f}")

# (6) angular quadrature with explicit polarizations
mu, wm = np.polynomial.legendre.leggauss(40)
ph = 2 * pi * (np.arange(80) + 0.5) / 80
M, PH = [a.ravel() for a in np.meshgrid(mu, ph, indexing="ij")]
wq = np.repeat(wm, 80) * 2 * pi / 80
dirs = np.stack([np.sqrt(1 - M**2) * np.cos(PH), np.sqrt(1 - M**2) * np.sin(PH), M], 1)
_, f1, f2 = polarizations(dirs)
d_z, d_c = np.array([0, 0, 1.]), np.array([1, 1j, 1]) / np.sqrt(3)
for dd in (d_z, d_c):
    ang = (wq * (abs(f1 @ dd)**2 + abs(f2 @ dd)**2)).sum()
    assert abs(ang - 8 * pi / 3) < 1e-11
print(f"angular integral = {ang:.8f}, 8 pi/3 = {8*pi/3:.8f}")

# (7) sharp count of modes with |m| < R; residue is lattice surface fluctuation
R = 60.5
count = 2 * int(((lattice(61)**2).sum(1) < R**2).sum())
assert abs(count / (8 * pi * R**3 / 3) - 1) < 5e-3
print(f"modes with |m| < {R}: {count}, continuum {8*pi*R**3/3:.0f}")

# worked example
E0, d_au, n0, kap, Temp = 4.63, 1.25, 5.0, 3.0, 5000.0
w0, d = E0 * e / hbar, d_au * e * a0
tau = 6 / w0
A = w0**3 * d**2 / (3 * pi * eps0 * hbar * c**3)
Bc = pi * d**2 / (3 * eps0 * hbar**2)
sh, ch = np.sinh(kap), np.cosh(kap)
I = np.exp(-kap) * (4 * sh / kap - 4 * ch / kap**2 + 4 * sh / kap**3)
nbar = 3 / 8 * n0 * I
nbar_q = 3 / (8 * pi) * (wq * ((f1 @ d_z)**2 + (f2 @ d_z)**2) * n0 * np.exp(kap * (dirs[:, 0] - 1))).sum()
assert abs(nbar / nbar_q - 1) < 1e-10
print(f"inputs: E0 = {E0} eV, |d| = {d_au} e a0, n0 = {n0}, kappa = {kap}, T = {Temp} K")
print(f"w0 = {w0:.5e} 1/s, lambda = {2*pi*c/w0*1e9:.3f} nm, c/w0 = {c/w0*1e9:.3f} nm")
print(f"|d| = {d:.5e} C m, k0 a0 = {w0*a0/c:.4e}")
print(f"tau = 6/w0 = {tau*1e15:.4f} fs, c tau = {c*tau*1e6:.4f} um")
print(f"A = {A:.6e} 1/s, 1/A = {1e9/A:.4f} ns, A/w0 = {A/w0:.4e}")
print(f"rho/V = {w0**2/(pi**2*c**3):.5e} s/m^3, V<g^2> = {w0*d**2/(6*eps0*hbar):.5e} m^3/s^2")
print(f"B = {Bc:.5e} m^3/(J s^2) (per angular frequency)")
print(f"directed field: integral = {I:.8f}, nbar = {nbar:.8f}")
print(f"W_em = {A*(1+nbar):.6e} 1/s, W_abs = {A*nbar:.6e} 1/s")

# (8) explicit sums over box modes, Gaussian switching
for Lr, tol in ((15, None), (40, 1e-3), (60, 1e-7), (80, 1e-7)):
    L = Lr * c / w0
    V = L**3
    kv = 2 * pi / L * lattice(int(np.ceil(2.1 * Lr / (2 * pi))))
    w = c * np.linalg.norm(kv, axis=1)
    kh, e1, e2 = polarizations(kv)
    delta = tau / np.sqrt(pi) * np.exp(-((w - w0) * tau)**2)
    g2 = lambda u: w0**2 * d**2 * (abs(e1 @ u)**2 + abs(e2 @ u)**2) / (2 * eps0 * hbar * w * V)
    nk = n0 * np.exp(kap * (kh[:, 0] - 1))
    Wsp, Wsp_c = [(2 * pi * g2(u) * delta).sum() for u in (d_z, d_c)]
    Wem = (2 * pi * g2(d_z) * (nk + 1) * delta).sum()
    Wab = (2 * pi * g2(d_z) * nk * delta).sum()
    rho_sum = 2 * delta.sum()
    rho = V * w0**2 / (pi**2 * c**3)
    if tol:   # tolerance follows the image term exp(-L^2/(4 c^2 tau^2))
        assert abs(rho_sum / (rho * (1 + 1 / (2 * (w0 * tau)**2))) - 1) < tol
        assert abs(Wsp / A - 1) < tol and abs(Wsp_c / A - 1) < tol
        assert abs(Wem / (A * (1 + nbar)) - 1) < tol and abs(Wab / (A * nbar) - 1) < tol
    print(f"L = {Lr} c/w0 = {L*1e6:.4f} um, V = {V:.4e} m^3, image factor {np.exp(-Lr**2/144):.2e}")
    print(f"  E_vac = {np.sqrt(hbar*w0/(2*eps0*V)):.4e} V/m, <g^2> = {w0*d**2/(6*eps0*hbar*V):.4e} 1/s^2, rho = {rho:.4e} s")
    print(f"  sums: W_sp = {Wsp:.6e}, W_em = {Wem:.6e}, W_abs = {Wab:.6e} 1/s")
    print(f"  W_sp/A = {Wsp/A:.8f}, W_em/A = {Wem/A:.8f}, W_abs/A = {Wab/A:.8f}")

# (9) thermal field: ladder sum, Planck form, steady state
xT = hbar * w0 / (kB * Temp)
ns = np.arange(200)
n_sum = (ns * np.exp(-xT * ns)).sum() / np.exp(-xT * ns).sum()
assert abs(n_sum * np.expm1(xT) - 1) < 1e-12
lam, vec = np.linalg.eig(np.array([[-n_sum, n_sum + 1], [n_sum, -n_sum - 1]]))
v = vec[:, np.argmin(abs(lam))]
assert abs(v[1] / v[0] / np.exp(-xT) - 1) < 1e-8
u = hbar * w0 * n_sum * w0**2 / (pi**2 * c**3)
assert abs(Bc * u / (Wsp * n_sum) - 1) < 1e-7          # B u against the box sum
print(f"thermal: hbar w0/kT = {xT:.5f}, n = {n_sum:.5e}, u = {u:.5e} J s/m^3")
print(f"  W_abs = {A*n_sum:.5e} 1/s, W_em = {A*(1+n_sum):.6e} 1/s")
print(f"  N_e/N_g = {v[1]/v[0]:.5e}, exp(-x) = {np.exp(-xT):.5e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
field energy: grid 1182.501038 eV, mode sum 1182.501038 eV (124 k, L = 1 um)
|<n+1|a+|n>|^2, n=0..4: 1.00000000 2.00000000 3.00000000 4.00000000 5.00000000
anharmonic well: |p_01| = 0.77715972, |w x_01| = 0.77715972 (hbar=m=1)
one mode: w = 1, w0 = 1.05, g = 0.0001, t = 20.0, g^2*kernel = 3.677582e-06
  emission/unit,   n=0..5: 1.0000 2.0000 3.0000 4.0000 5.0000 5.9999
  absorption/unit, n=1..5: 1.0000 2.0000 3.0000 4.0000 5.0000
delta kernel on exp(-D^2), t = 100: 0.988716
delta kernel on exp(-D^2), t = 1000: 0.998872
angular integral = 8.37758041, 8 pi/3 = 8.37758041
modes with |m| < 60.5: 1856320, continuum 1855174
inputs: E0 = 4.63 eV, |d| = 1.25 e a0, n0 = 5.0, kappa = 3.0, T = 5000.0 K
w0 = 7.03421e+15 1/s, lambda = 267.784 nm, c/w0 = 42.619 nm
|d| = 1.05979e-29 C m, k0 a0 = 1.2416e-03
tau = 6/w0 = 0.8530 fs, c tau = 0.2557 um
A = 1.648658e+08 1/s, 1/A = 6.0655 ns, A/w0 = 2.3438e-08
rho/V = 1.86067e+05 s/m^3, V<g^2> = 1.41020e+02 m^3/s^2
B = 1.19446e+21 m^3/(J s^2) (per angular frequency)
directed field: integral = 0.51613157, nbar = 0.96774670
W_em = 3.244142e+08 1/s, W_abs = 1.595484e+08 1/s
L = 15 c/w0 = 0.6393 um, V = 2.6127e-19 m^3, image factor 2.10e-01
  E_vac = 4.0042e+05 V/m, <g^2> = 5.3975e+20 1/s^2, rho = 4.8614e-14 s
  sums: W_sp = 1.770514e+08, W_em = 3.483081e+08, W_abs = 1.712567e+08 1/s
  W_sp/A = 1.07391199, W_em/A = 2.11267637, W_abs/A = 1.03876438
L = 40 c/w0 = 1.7048 um, V = 4.9545e-18 m^3, image factor 1.49e-05
  E_vac = 9.1951e+04 V/m, <g^2> = 2.8463e+19 1/s^2, rho = 9.2186e-13 s
  sums: W_sp = 1.648661e+08, W_em = 3.244148e+08, W_abs = 1.595487e+08 1/s
  W_sp/A = 1.00000167, W_em/A = 1.96775060, W_abs/A = 0.96774893
L = 60 c/w0 = 2.5572 um, V = 1.6721e-17 m^3, image factor 1.39e-11
  E_vac = 5.0052e+04 V/m, <g^2> = 8.4336e+18 1/s^2, rho = 3.1113e-12 s
  sums: W_sp = 1.648658e+08, W_em = 3.244142e+08, W_abs = 1.595484e+08 1/s
  W_sp/A = 1.00000000, W_em/A = 1.96774670, W_abs/A = 0.96774670
L = 80 c/w0 = 3.4095 um, V = 3.9636e-17 m^3, image factor 4.99e-20
  E_vac = 3.2510e+04 V/m, <g^2> = 3.5579e+18 1/s^2, rho = 7.3749e-12 s
  sums: W_sp = 1.648658e+08, W_em = 3.244142e+08, W_abs = 1.595484e+08 1/s
  W_sp/A = 1.00000000, W_em/A = 1.96774670, W_abs/A = 0.96774670
thermal: hbar w0/kT = 10.74578, n = 2.15365e-05, u = 2.97259e-18 J s/m^3
  W_abs = 3.55063e+03 1/s, W_em = 1.648694e+08 1/s
  N_e/N_g = 2.15360e-05+0.00000e+00j, exp(-x) = 2.15360e-05
ALL CHECKS PASSED
```
